Crossover thickness between flat graphitic and polar wurtzite ZnO films

1. Form of the answer

A flat graphitic ZnO layer has a mirror plane through its atoms. Reflection reverses a dipole normal to the film, so this dipole must vanish. A wurtzite layer has its zinc and oxygen planes at different heights and has no such mirror. Its dipoles add from layer to layer, and a thick film needs compensating charge on its two faces.

If each film has a bulk energy proportional to its number of layers N and a surface energy independent of N, their equality contains one energy per layer and one energy per film. The one pure number they form is a ratio:

N₀ = S/Δ.   (1)

Here Δ > 0 is the extra bulk energy of one flat layer over one wurtzite layer. S is the surface energy of the polar film minus that of the flat film, with both faces counted in each. It is a difference between two films, not the polar surface energy alone.

Polarity adds a second energy per layer, the electrostatic one. The penalty then depends on N. With S taken for a thick polar film, (1) is an upper bound, and its relative error becomes small when the crossover is thick. The corrected condition is

ΔN* = b + w(N*),   (2)

where b is the short-range surface-energy difference, polar minus flat, and w(N) is the cost of polarity. The ratio in (1) is therefore correct if its numerator is the penalty at the crossover thickness itself.

2. What is compared

Both films are free-standing, clean and unreconstructed. They have the same number of layers and the same number of ZnO units per layer. Energies are per surface cell, which holds one ZnO unit per layer. They are not per unit area, because the flat film has a larger cell. Each layer keeps its bulk geometry, apart from the linear response to the field that the permittivity describes; relaxation near the faces belongs to b.

The algebra uses atomic units, with e = 4πε₀ = 1. The wurtzite film has cell area A, layer spacing c and permittivity ε, taken as uniform. Its atomic planes carry +q and −q per cell, a distance t apart within a layer.

3. The flat film

Each flat plane is neutral. The lateral average of its potential outside the plane is therefore zero, and what remains are Fourier components at the nonzero in-plane reciprocal vectors g. Laplace's equation makes each decay as exp(−gz). For two identical planes stacked like over like at distance z, the Coulomb energy per cell is

J(z) = (2πq²/A_f) Σ_g [2 − 2cos(g·τ)] exp(−gz)/g.

A_f is the flat cell area and τ joins zinc to its oxygen neighbour. The bracket contains two like-ion terms and two unlike-ion terms. For the six shortest vectors cos(g·τ) = −1/2, so each bracket is 3 and

J(z) ≈ 36πq² exp(−g₁z)/(A_f g₁),   g₁ = 4π/(√3 a_f).

Neighbouring planes are stacked zinc over oxygen, so their coupling is −J(h), with h the spacing. Second neighbours are stacked like over like and contribute +J(2h). If e₀ is the energy of an isolated plane and more distant couplings are dropped, then for N ≥ 2

E_flat = Ne₀ − (N−1)J(h) + (N−2)J(2h) = N e_flat + σ_flat,

e_flat = e₀ − J(h) + J(2h),   σ_flat = J(h) − 2J(2h).

At N = 1 this line gives e₀ − J(2h) instead of e₀, so its error there is J(2h). Other short-range forces change the two constants but not the linear form.

For a_f = 0.34 nm, h = 0.24 nm and q = 2, a direct sum over unscreened ions with a smooth Gaussian cut-off gives J(h) = 1.83 eV and J(2h) = 0.011 eV. The second is small beside the value Δ = 0.12 eV used below.

4. The polar film

Let the +q plane come first in each layer. The film then begins with a zinc face and ends with an oxygen face. Transfer s electrons per cell from the oxygen face to the zinc face, which puts charge −s on the first and +s on the second. Place these charges half an inter-layer gap, (c−t)/2, outside the outermost planes, where the broken bonds point.

By Gauss's law the field at any height is 4π/(εA) times the charge per cell to its left. Inside each layer, over a width t, that charge is q − s. Between layers, over a width c − t, it is −s. The N−1 full gaps and the two outer half gaps together make N gaps. With energy density εF²/8π for a field F, the energy per cell is

U = (εA/8π)(4π/εA)² N[t(q−s)² + (c−t)s²]
  = (2π/εA) N[tq² − 2tqs + cs²].

Define p = qt/c and complete the square:

tq² − 2tqs + cs² = c(p−s)² + tq² − cp²
                 = c(p−s)² + q²t(c−t)/c.

The last term is independent of s and proportional to N after multiplication. It belongs to the bulk energy e_W at zero mean field: the mean field is proportional to t(q−s) − (c−t)s = c(p−s), which vanishes at s = p. The rest is the energy of polarity:

U_pol = αN(p−s)²,   α = 2πc/(εA).   (3)

Without compensation, s = 0, it grows by αp² with each layer. With s = p it vanishes. For ideal tetrahedral bonding t = c/4, so p = q/4.

5. The price of compensation

Let G be the energy from the top of the filled surface band on the oxygen face to the bottom of the empty one on the zinc face, without the potential drop across the film. Take each band to have width B, room for two electrons and a uniform density of states 2/B. Then n electrons fill it to the height nB/2, at a cost

∫₀^(nB/2) E(2/B)dE = n²B/4 = ½(B/2)n².

Holes in the other band cost the same. Transferring s electrons therefore costs Gs + κs²/2, with κ = B/2 + B/2 = B. The cost of polarity is

w(N) = min over s ≥ 0 of u(s),
u(s) = αN(p−s)² + Gs + ½κs².   (4)

This assumes that the carriers stay on the faces. Let the bulk gap be E_g, with the interior band edges placed symmetrically outside the surface-band edges. An electron at the top of the filled part of the zinc-face band gains at most κs/2 by leaving that band. It pays (E_g−G)/2 to enter the interior band. Interior carriers are placed in the middle of the gaps between layers, so in moving there it also climbs the potential. The same holds for holes. A sufficient condition is

(E_g − G)/2 > κp/2.   (5)

Since (4) with all layers included is convex, stability against such small transfers makes the face-only state the global minimum of this model.

6. Minimization

The derivative of (4) is

du/ds = −2αN(p−s) + G + κs.

At s = 0 it equals G − 2αNp. If this is positive, transfer does not pay. The threshold thickness is

N_c = G/(2αp).   (6)

For N ≤ N_c, s = 0 and w = αp²N. Above N_c, setting the derivative to zero gives

s = (2αNp − G)/(2αN + κ).   (7)

To obtain the energy, write x = p − s for the uncompensated charge. Then

G(p−x) + ½κ(p−x)² = W∞ − (G+κp)x + ½κx²,
W∞ = Gp + ½κp².

With γ = G + κp,

u = W∞ − γx + ½(2αN+κ)x².

The minimum is at x = γ/(2αN+κ). Substitution gives −γ²/(2αN+κ) from the linear term and half of that, with the opposite sign, from the quadratic term:

w(N) = W∞ − γ²/[2(2αN+κ)].   (8)

The cost rises to W∞ as the film thickens, with a deficit that falls as 1/N. The thick-film penalty is thus S = b + W∞. At finite thickness the film leaves part of its polarization uncompensated, because the last bit of transfer costs more than the field energy it removes.

7. Number of crossovers

Let D(N) = b + w(N) − ΔN, which is positive where the flat film is lower. For fixed s, u is linear in N, and a minimum over linear functions is concave. So w and D are concave. Also D(0) = b, and D becomes negative at large N because w stays below W∞.

If b > 0, there is one crossover. To see this, let N₁ be the first zero and N₂ > N₁. Concavity puts D(N₁) = 0 on or above the chord from D(0) > 0 to D(N₂), which requires D(N₂) < 0.

If b = 0, the initial slope αp² − Δ decides. A flat range exists if αp² > Δ. If αp² < Δ, the flat film is never lower. If b < 0, wurtzite wins in the limit of small N; D may then rise above zero and fall again, which gives two crossovers.

8. The crossover in closed form

Above threshold, insert (8) into (2) and divide by Δ. With N₀ = S/Δ and ν = κ/(2α),

N₀ − N = γ²/[4αΔ(N+ν)].   (9)

The right side is positive, so N* < N₀. Let M = γ²/(4αΔ) and multiply out:

(N₀−N)(N+ν) = M,
N² − (N₀−ν)N + M − N₀ν = 0.

The discriminant is (N₀−ν)² + 4N₀ν − 4M = (N₀+ν)² − 4M. For b ≥ 0, D falls through zero at the crossover, which selects the larger root:

N* = ½{N₀ − ν + [(N₀+ν)² − γ²/(αΔ)]^½}.   (10)

This applies if the crossover lies above threshold, that is if D(N_c) ≥ 0. Since w(N_c) = αp²N_c = Gp/2, the condition reads b + Gp/2 ≥ ΔN_c.

For a thick crossover, N may be replaced by N₀ on the right of (9) and ν dropped beside it:

N* ≈ N₀ − γ²/(4αS).   (11)

The correction is a number of layers that does not contain Δ. At fixed S, a smaller Δ therefore makes the simple ratio relatively more accurate.

The second case is a crossover below threshold, where no charge has moved. Then b + αp²N = ΔN, and

N* = b/(Δ − αp²).

For a change from flat to polar with increasing N, this requires b > 0, Δ > αp² and a result no larger than N_c. Here each polar layer adds electrostatic energy but still gains more bulk energy, and the crossover is set by the short-range surface difference.

9. Worked example

The parameters are round values in the rough regime of ZnO. The in-plane lattice constant is 0.325 nm, c = 0.26 nm, t = 0.065 nm, q = 2 and ε = 8.5. The energies are E_g = 3.4 eV, G = 2.0 eV, B = 2.4 eV, b = 0.50 eV and Δ = 0.12 eV. The last four are model choices, not computed properties of ZnO.

The cell area is A = 0.0915 nm², and p = 2 × 0.065/0.26 = 0.50 electrons per cell, a polarization of 87.6 μC/cm². With the factor e²/(4πε₀) restored, α = 3.025 eV. Charges in the formulas below are numbers of electrons, so κ = 2.4 eV. Condition (5) reads 0.70 eV > 0.60 eV and holds.

The threshold is N_c = 2.0/(2 × 3.025 × 0.50) = 0.66 layers. Every film of one layer or more has therefore transferred some charge. Without transfer each layer would cost 3.025 × 0.25 = 0.756 eV, about six times Δ.

The saturated cost and penalty are

W∞ = 2.0 × 0.50 + ½ × 2.4 × 0.25 = 1.30 eV,
S = 0.50 + 1.30 = 1.80 eV.

Over the wurtzite cell area, S is 3.15 J/m² for both faces together. The simple ratio is N₀ = 1.80/0.12 = 15.0 layers.

For the correction, γ = 2.0 + 2.4 × 0.50 = 3.2 eV, ν = 2.4/6.05 = 0.40 and γ²/(αΔ) = 28.2. Equation (10) gives

N* = ½{14.60 + [15.40² − 28.2]^½} = 14.5 layers,

or 3.8 nm at the wurtzite spacing. Approximation (11) subtracts 10.24/(4 × 3.025 × 1.80) = 0.47 layers and gives the same value at this precision. The flat film is lower up to 14 layers and the polar film from 15. The penalty at the crossover is 1.743 eV, and 1.743/0.12 again gives 14.5.

At N* the transferred charge is 0.465 electrons per cell, or 93% of p. The potential energy lost across the film equals the marginal cost of transfer, G + κs = 2.0 + 2.4 × 0.465 = 3.1 eV. The drop is thus 3.1 V and the mean field 8.2 MV/cm. The field is large, but 3.1 eV is below the bulk gap, so a bulk electron-hole pair separated across the whole film still costs energy. At the minimum the two faces are in electronic equilibrium, so the drop does not drive a steady current. Linear dielectric response at this field is an assumption.

10. Size of what is left out

Errors in the inputs follow from (2). Differentiation gives

dN*/db = 1/(Δ − w′),   dN*/dΔ = −N*/(Δ − w′),

where w′ = αx² is the slope of w at N*. Here it is about 0.004 eV, so 0.1 eV in b moves the crossover by nearly one layer. Raising Δ by 0.02 eV gives 12.4 layers, and lowering it by 0.02 eV gives 17.5. An error of 0.02 eV in Δ thus outweighs the correction from (1) to (10).

Screening matters less if S is held fixed. With ε = 4, a rough value for electronic response alone, the crossover is 14.8 layers.

The position of the compensating charge needs more care. Moving it inward onto the outer planes removes the field −s from the two half gaps. The energy falls by α(1−t/c)s², which is the same as replacing κ by κ − 2α(1−t/c). With S held fixed, the crossover becomes 15.0 layers. With b held fixed instead, S falls by 3.025 × 0.75 × 0.25 = 0.57 eV, which lowers the simple ratio by 4.7 layers. The value of b must therefore be fitted with the same charge position that is used in w.

A 2% misfit strain in the wurtzite film, equal in both in-plane directions, costs (modulus) × (strain)² × Ac. A rough biaxial modulus of 200 GPa gives 0.012 eV per layer. With p and the surface terms unchanged, this lowers Δ and moves the crossover to 16.2 layers. Strain energy in the flat film has the opposite effect. Strain also changes the buckling and therefore p, by an amount that is linear in the strain and takes its sign. A 5% change in p alters W∞ by about γ × 0.025 = 0.08 eV and the simple ratio by about 0.7 layers, so this effect must be included for a real strained film.

If one vibration per flat layer has 0.7 times its wurtzite frequency, the classical free-energy change at 300 K is k_BT ln 0.7 = −0.009 eV per layer, and the crossover moves to 15.8 layers. The softening is an illustrative value. Thermal smearing of the two surface bands, from the leading Sommerfeld term, changes the penalty by −0.002 eV, which is negligible here.

The uniform surface band is a weaker assumption. An s band on a triangular lattice with the same width, filled numerically with 0.50 electrons, costs 0.312 eV instead of 0.150 eV. The difference divided by Δ is 1.35 layers. However, its Fermi level lies 1.15 eV above the band bottom, while the interior band edge lies at 0.70 eV. Some electrons would then spill into the interior, and the face-only model is no longer exact for such a band. Spilling lowers the energy, so 1.35 layers overstates the shift of the simple ratio from this change on the electron side.

11. Use for real films

The lattice constants, gap and permittivity are typical of ZnO. The largest departure is likely to be in the surface penalty. Vacancies, adsorbed hydrogen or a metal support can supply compensating charge without the transfer cost assumed here. If they halve S, the simple ratio falls to 7.5 layers. A support also adds the difference between the adhesion energies of the two films to b. Flat ZnO films on silver have been reported at thicknesses of a few layers. With Δ = 0.12 eV, a crossover at four layers would need a net penalty of about 0.5 eV, far below the clean-film value of 1.8 eV. The example should not be used to predict such a supported film.

A third structure can also intervene. Suppose a nonpolar film has a bulk excess of 0.05 eV per layer over wurtzite and a surface excess of 0.60 eV over the flat film. It overtakes the flat film at 0.60/(0.12 − 0.05) = 8.6 layers. These two energies are illustrative, but they show the condition: if a third film is already lower at N*, the flat-to-wurtzite crossover lies between two metastable films.

To apply the result to calculated slabs, obtain e_flat and e_W from separate bulk calculations and subtract N e_W from each relaxed polar-slab energy. By (8), the remainder should approach a constant as 1/(N+ν) if the faces keep the same structure and the bulk and slab calculations are numerically consistent. An error in e_W adds a term proportional to N, which can spoil the extrapolation even when it is only a few meV per layer. The intercept minus σ_flat is S. When the total energies of both slabs near the crossover are available, N* is where their difference changes sign; the thick-film extrapolation is then unnecessary. In either case N* marks equal energies. It says nothing about the barrier between the structures, so a growing film may remain flat beyond it.
